\section*{Third Cumulant of Charge Through One Contact Channel}

\section{Two contacts with the same noise}

A narrow silicide contact to silicon is held at a constant small voltage and a low temperature. Electrons arrive at its barrier; some pass and the rest return to the metal. Repeated counts over equal times give a mean charge and a variance. Suppose that one contact passes a fifth of the arriving electrons and another passes four fifths. For equal numbers of arrivals the variance turns out to be the same, although transmission is the rare event in the first contact and reflection in the second. The third cumulant tells the two situations apart by its sign.

Let $T$ be the probability that an electron in one channel is transmitted, and let $n$ be the number transferred in a counting time $t$. With $e>0$, the transferred charge is $Q=en$, counted positive along the mean current. Counting it positive the other way would reverse every odd cumulant. Interactions are neglected, the silicide is taken to be a normal metal rather than a superconductor, and spin is left out until the numerical example.

\section{One arrival}

Begin with one electron. The outcome is $n=1$ with probability $T$ and $n=0$ with probability $1-T$, so the mean is $T$. The deviation from the mean is $1-T$ after transmission and $-T$ after reflection. The third cumulant equals the third central moment:
\begin{align}
\kappa_3 &=T(1-T)^3+(1-T)(-T)^3\nonumber\\
&=T(1-T)\left[(1-T)^2-T^2\right]\nonumber\\
&=T(1-T)(1-2T).
\label{one}
\end{align}
The last step uses $(1-T)^2-T^2=(1-T-T)(1-T+T)$.

The sign is already visible here. For small $T$ a transmission is rare but deviates from the mean by almost $+1$, while the common reflections deviate by only $-T$. Cubing favours the large deviation, so $\kappa_3>0$. For $T$ near one, the rare reflection deviates by almost $-1$, and $\kappa_3<0$. At $T=1/2$ the deviations are $+1/2$ and $-1/2$ with equal weights, and their cubes cancel.

\section{Many independent arrivals}

Now let $N$ electrons arrive independently. Write $n-\langle n\rangle=\sum_j\delta_j$, where each $\delta_j$ has zero mean. In the average of $(\sum_j\delta_j)^3$, any term containing some $\delta_j$ to the first power vanishes by independence. Only the $N$ terms $\langle\delta_j^3\rangle$ remain, so
\begin{equation}
\langle\langle Q^3\rangle\rangle=e^3N\,T(1-T)(1-2T).
\label{main}
\end{equation}
The same argument gives the variance $e^2NT(1-T)$, which is unchanged when $T$ and $1-T$ are exchanged.

The cumulant generating function contains the whole distribution. One arrival has $\langle e^{\lambda n}\rangle=1-T+Te^\lambda$, and independent arrivals multiply:
\begin{equation}
\ln\langle e^{\lambda n}\rangle=NF,\qquad
F=\ln D,\qquad D=1+T(e^\lambda-1).
\label{cgf}
\end{equation}
The $m$th derivative of $F$ at $\lambda=0$ is the cumulant per attempt, $\kappa_m$. To connect successive cumulants, differentiate in both variables:
\begin{equation}
\frac{\partial F}{\partial\lambda}=\frac{Te^\lambda}{D},\qquad
\frac{\partial F}{\partial T}=\frac{e^\lambda-1}{D}.
\end{equation}
Then
\begin{align}
T+T(1-T)\frac{\partial F}{\partial T}
&=\frac{T(1-T+Te^\lambda)+T(1-T)(e^\lambda-1)}{D}\nonumber\\
&=\frac{T^2e^\lambda+T(1-T)e^\lambda}{D}
=\frac{\partial F}{\partial\lambda}.
\end{align}
The terms without $e^\lambda$ have cancelled. Taking $m\ge1$ further derivatives at $\lambda=0$ removes the constant $T$ and leaves
\begin{equation}
\kappa_{m+1}=T(1-T)\frac{d\kappa_m}{dT}.
\label{ladder}
\end{equation}
Starting from $\kappa_1=T$, this gives $\kappa_2=T(1-T)$ and then Eq.~(\ref{one}). The third cumulant therefore has the sign of the slope of the variance with respect to $T$ at fixed $N$. The variance rises up to half transmission and falls beyond it.

Three limits show the meaning. For $T\to0$, $\langle\langle n^3\rangle\rangle\to NT$, as for rare independent transfers. For $T\to1$ it tends to $-N(1-T)$: the rare events are now missing electrons. At $T=1/2$,
\begin{equation}
F=\ln\frac{1+e^\lambda}{2}=\frac{\lambda}{2}+\ln\cosh\frac{\lambda}{2}.
\end{equation}
The second term is even in $\lambda$, so every odd cumulant beyond the mean vanishes. This expresses a mirror symmetry: the number reflected, $N-n$, is binomial with probability $1-T$, and at half transmission it has the same distribution as $n$.

The turning points of $\kappa_3=T-3T^2+2T^3$ satisfy $1-6T+6T^2=0$, so $T=(1\mp1/\sqrt3)/2$. The positive maximum is $1/(6\sqrt3)=0.0962$ at $T=0.2113$; the negative minimum is its mirror image at $T=0.7887$.

\section{Why the arrivals are countable}

The binomial law needs a definite $N$ and independent attempts. Both follow from the filled Fermi sea when the reservoirs are at zero temperature and $T$ is constant over the bias window.

At energies filled on both sides, both incoming states are occupied. Scattering is unitary, so both outgoing states are occupied as well, and there is no net transfer. Energies empty on both sides contribute nothing. What remains is a strip of width $eV$, filled on the source side alone.

Let $|E\rangle$ be incoming source states with $\langle E|E'\rangle=\delta(E-E')$, and measure $E$ from the bottom of the strip. Define packets by
\begin{equation}
|\phi_m\rangle=\frac1{\sqrt{eV}}\int_0^{eV}dE\,
e^{iEm\tau/\hbar}|E\rangle,\qquad \tau=\frac{h}{eV},
\end{equation}
with integer $m$. Their overlap is
\begin{equation}
\langle\phi_m|\phi_{m'}\rangle=
\frac1{eV}\int_0^{eV}dE\,e^{iE(m'-m)\tau/\hbar}
=\delta_{mm'},
\end{equation}
because the phase runs through $2\pi(m'-m)$ across the strip. These functions form a complete Fourier basis there, so filling the strip puts one electron in each packet. Successive packets are displaced in time by $\tau$, and a long count contains
\begin{equation}
N=\frac{t}{\tau}=\frac{eVt}{h}
\label{attempts}
\end{equation}
of them, to leading order in $t$.

To see that the packets scatter independently, let $P$ project onto the transmitted side after scattering. For one particle $e^{\lambda P}=1+(e^\lambda-1)P$, since $P^2=P$. The many-electron state is a Slater determinant, and the operator $e^{\lambda n}$ applies $e^{\lambda P}$ to every particle. The overlap of two Slater determinants is the determinant of their one-particle overlaps, so
\begin{equation}
\langle e^{\lambda n}\rangle=\det\left[1+(e^\lambda-1)C\right],
\label{det}
\end{equation}
where $C_{mm'}$ is the overlap of the transmitted parts of packets $m$ and $m'$. Each energy component is multiplied by an amplitude whose squared modulus is $T$. For constant $T$ this gives $C_{mm'}=T\delta_{mm'}$, and the determinant is $D^N$, as in Eq.~(\ref{cgf}).

The beginning and end of the count cut through some packets. A sharp energy strip gives packets whose density falls as the inverse square of the time from their centre. A packet $m$ places from a cut thus has a probability of order $1/m$ of lying on the wrong side. Summing over $m$ suggests corrections of order $\ln N$, small compared with $N$ in a long count.

\section{A lattice calculation without assumed attempts}

A finite chain allows a comparison that assumes neither Eq.~(\ref{attempts}) nor $C=T\,1$. Take hopping energy $-J$ everywhere except on the central bond, where it is $-J\sqrt T$. Put energies $Ja$ and $-Ja$, with $a=\sqrt{1-T}$, on the two sites beside that bond, numbered 0 and 1. Write $b=\sqrt T$.

For $E=-2J\cos k$, let the wave be $e^{ikj}+\rho e^{-ikj}$ on the left and $se^{ikj}$ on the right. Comparing the equations at sites 0 and 1 with those of a uniform chain gives
\begin{align}
e^{ik}+\rho e^{-ik}&=bse^{ik}-a(1+\rho),\\
s&=b(1+\rho)+ase^{ik}.
\end{align}
The second equation gives $1+\rho=s(1-ae^{ik})/b$. Substitution in the first, using $\rho=(1+\rho)-1$, yields
\begin{align}
e^{ik}-e^{-ik}
&=\frac{s}{b}\left[b^2e^{ik}-(1-ae^{ik})(e^{-ik}+a)\right]\nonumber\\
&=\frac{s}{b}\left[(a^2+b^2)e^{ik}-e^{-ik}\right].
\end{align}
Since $a^2+b^2=1$, $s=b$. The transmission is $T$ throughout the band.

Each half had 200 sites. The left half began full and the right half empty, so the window was the whole band, of width $4J$. Diagonalizing the chain gave the evolution and the matrix $C$. Equation~(\ref{det}) factorizes over the eigenvalues of $C$, each acting as one trial, and combining these trials gave the full distribution of $n$. Cumulants were subtracted between times $50\hbar/J$ and $150\hbar/J$, before disturbances reflected from the chain ends could return to the centre. Equation~(\ref{attempts}) predicts $4\times100/(2\pi)=63.7$ attempts in this interval. Dividing by that number gave

\begin{center}
\begin{tabular}{cccc}
$T$ & second & third & $T(1-T)(1-2T)$\\
0.2 & 0.1600 & $+0.0961$ & $+0.0960$\\
0.5 & 0.2502 & $+0.0004$ & $0$\\
0.8 & 0.1606 & $-0.0956$ & $-0.0960$
\end{tabular}
\end{center}

The sign change appears in the quantum evolution itself. The remaining differences are at most $0.0006$ per attempt, in a finite count for which only leading-order agreement is expected.

\section{Warming the reservoirs}

At temperature $\Theta$, an energy interval $dE$ supplies $t\,dE/h$ slots. Let $f_L$ and $f_R$ be the source and drain occupations. A slot transfers $+1$ with probability $Tf_L(1-f_R)$, $-1$ with probability $Tf_R(1-f_L)$, and zero otherwise. With
\begin{equation}
d=f_L-f_R,\qquad s=f_L+f_R-2f_Lf_R,
\end{equation}
where $s$ no longer denotes the lattice amplitude, its first three moments are $Td$, $Ts$ and $Td$. The third cumulant is $m_3-3m_1m_2+2m_1^3$, so, per zero-temperature attempt,
\begin{equation}
\kappa_3=\frac1U\int dx\left(Td-3T^2ds+2T^3d^3\right),
\quad U=\frac{eV}{k_B\Theta}.
\label{thermal-start}
\end{equation}
Here $x$ is energy in units of $k_B\Theta$ from the midpoint of the two Fermi levels. With $S=\sinh(U/2)$ and $c=\cosh(U/2)$, multiplying out the Fermi functions gives
\begin{equation}
d=\frac{S}{\cosh x+c},\qquad s=\frac{c}{\cosh x+c}.
\end{equation}

Let $I_r=\int dx/(\cosh x+c)^r$. The two Fermi functions are displaced by $U$, so $\int d\,dx=U$ and $I_1=U/S$. Differentiation under the integral gives $I_{r+1}=-(1/r)dI_r/dc$, while $dc=(S/2)dU$. Therefore
\begin{align}
I_2&=\frac{Uc-2S}{S^3},\\
I_3&=-\frac{U}{2S^3}+\frac{3c(Uc-2S)}{2S^5}.
\end{align}
Define
\begin{equation}
g=\frac cS-\frac{U}{2S^2}=\frac{\sinh U-U}{\cosh U-1}.
\end{equation}
Using $c^2=1+S^2$,
\begin{align}
\int ds\,dx&=ScI_2=U-2g,\\
\int d^3dx&=S^3I_3=-\frac U2+\frac32(U-2g)=U-3g,
\end{align}
where $ds$ in the first integrand is the product of $d$ and $s$. Equation~(\ref{thermal-start}) becomes
\begin{align}
\kappa_3&=T-3T^2+2T^3+\frac{6g}{U}(T^2-T^3)\nonumber\\
&=T(1-T)\left[1-2T+\frac{6Tg}{U}\right].
\label{thermal}
\end{align}

For $U\to\infty$, $g\to1$ and the zero-temperature law returns. For $U\to0$, $g\to U/3$ and $\kappa_3\to T(1-T)$: the sign change has gone. The bracket in Eq.~(\ref{thermal}) is linear in $T$ and vanishes at
\begin{equation}
T_*=\frac{U}{2U-6g},
\end{equation}
provided that $T_*<1$, or $U>6g$. Solving $U=6g$ numerically gives $U=5.83$. At 1~mV, $U$ is 116.0, 11.6 and 2.76 at 0.1, 1.0 and 4.2~K. The first two temperatures put the zero at $T_*=0.513$ and $0.674$; at 4.2~K there is none below $T=1$. A positive third cumulant in a warm contact therefore does not show that $T<1/2$.

\section{A silicide contact in numbers}

Consider n-type silicon doped at $N_D=10^{20}$~cm$^{-3}$, a high level of the kind used in contact regions. Model barriers $\varphi$ of 0.60, 0.30 and 0.10~eV are taken. The first is roughly that of nickel silicide and the second roughly that of rare-earth silicides; the third represents an effective barrier lowered by dopants gathered at the interface. One transverse mode is followed at normal incidence, which here means no transverse motion relative to the centre of its silicon valley.

A density-of-states mass $m_d=0.32m_0$ and six valleys place the Fermi level above the silicon band edge by
\begin{equation}
\zeta=\frac{\hbar^2}{2m_d}\left(\frac{3\pi^2N_D}{6}\right)^{2/3}
=0.074\ \mathrm{eV}.
\end{equation}
With permittivity $\epsilon=11.7\epsilon_0$, the depletion width in the full-depletion approximation is $W=[2\epsilon(\varphi+\zeta)/(e^2N_D)]^{1/2}$, energies being in joules here. Let $x$ now be the distance into the silicon from the metal. For $0<x<W$ the potential energy of an electron, measured from the Fermi level, is
\begin{equation}
\mathcal V=(\varphi+\zeta)\left(1-\frac xW\right)^2-\zeta
-\frac{e^2}{16\pi\epsilon}\left(\frac1x-\frac1W\right).
\end{equation}
The last term is the image-force lowering, made to end at the depletion edge; thus $\varphi$ is the barrier before that lowering. The potential is cut off at the metal band bottom, 3~eV below the Fermi level. For motion along the current, the mass is $0.19m_0$ in silicon and $m_0$ in the metal. The light silicon mass belongs to valleys whose centres have a large crystal momentum along the interface. The model assumes that the silicide has states matching this momentum; a free-electron metal only 3~eV deep would have none at a flat (001) interface. Dividing the barrier into 600 uniform slices and matching $\psi$ and $\psi'/m$ gives $T$ as a ratio of fluxes at the Fermi energy.

For $V=1$~mV and $t=1$~ns, Eq.~(\ref{attempts}) gives 241.8 attempts per spin, one every 4.14~ps. Two independent spins with the same $T$ give 483.6 attempts. At 0.10~eV, $T=0.7299$, so the zero-temperature law gives
\begin{equation}
\langle\langle n^3\rangle\rangle
=483.6\times0.7299\times0.2701\times(-0.4598)=-43.8.
\end{equation}
The three contacts compare as follows, with bias and counting time fixed:

\begin{center}
\begin{tabular}{ccccc}
$\varphi$ (eV) & $T$ & mean ($e$) & variance ($e^2$) & third ($e^3$)\\
0.60 & 0.082 & 39.7 & 36.4 & $+30.4$\\
0.30 & 0.458 & 221.3 & 120.0 & $+10.2$\\
0.10 & 0.730 & 353.0 & 95.3 & $-43.8$
\end{tabular}
\end{center}

Half transmission occurs at $\varphi=0.28$~eV in this model. In the 0.10~eV contact the image force lowers the top of the barrier to about 0.04~eV below the Fermi level. Electrons at normal incidence then pass over the barrier instead of tunnelling, and the reflection that remains comes from the rapid changes of potential and mass. The 0.30~eV contact has the largest variance of the three and the smallest third cumulant in magnitude, as Eq.~(\ref{ladder}) requires near the variance maximum. The skewness, $\langle\langle n^3\rangle\rangle$ divided by the variance to the power $3/2$, is $+0.14$, $+0.008$ and $-0.047$ in table order. The counts are nearly symmetric because skewness falls as $N^{-1/2}$, although the third cumulant itself grows as $N$.

At 0.1~K, Eq.~(\ref{thermal}) changes the third cumulant by $+0.5$ percent at 0.60~eV and reduces its magnitude by 8 percent at 0.10~eV, relative to the zero-temperature law. At 0.30~eV the relative change is $6T/[U(1-2T)]=2.75/9.84=0.28$, with $g\simeq1$. Near half transmission a small thermal term competes with a leading term that almost vanishes. Raising the electron energy by 1~meV increases $T$ by 0.0010 and 0.0025 in the 0.60 and 0.10~eV contacts, so constant $T$ is a good approximation for these two contacts at this bias. At 0.30~eV the third cumulant is more sensitive, changing by about 7 percent per meV, because its leading term nearly cancels.

\section{What a real contact changes}

One strong assumption is the single channel. An ordinary contact carries many modes, and independent modes contribute $\sum_iT_i(1-T_i)(1-2T_i)$ per attempt. The sign of this sum need not follow from the average transmission. Two modes with $T=0.2$ and $T=1$ have an average of 0.6, yet their sum is $+0.096$, because the open mode adds nothing. Silicon valleys can supply modes of opposite sign, though in the following example the total keeps the sign suggested by the average, 0.56. At 0.10~eV, a mode with mass $0.92m_0$ along the current has $T=0.394$ in the same model. With both spins it contributes $483.6\times0.394\times0.606\times0.212=+24$ $e^3$, against $-44$ $e^3$ from the light-mass mode. One mode of each kind together would give about $-19$ $e^3$.

Normal incidence is a limit too. A mode confined in a narrow contact spends part of the Fermi energy $\zeta$ on transverse motion, leaving less for motion along the current. If 0.06~eV is spent in this way, the light-mass transmission at 0.10~eV falls from 0.730 to 0.43 in the same model, and its third cumulant becomes about $+17$ $e^3$.

Random doping also matters in a contact a few nanometres across. Counting states on the Fermi surfaces of the six valleys gives about eight modes per spin for an area of 5~nm by 5~nm within wider silicon, where the bulk count applies; the light-mass mode at normal incidence remains the example. Under this area, the depletion layer of the 0.60~eV contact holds 7.4 dopants on average. Taking Poisson statistics and changing the uniform density by one standard deviation, with $\zeta$ fixed, moves $T$ from 0.082 to 0.030 or 0.142. The third cumulant then ranges from about $+13$ to $+42$ $e^3$. At 0.10~eV there are 3.8 dopants, and the same procedure gives $T=0.67$ and 0.75, still on the negative side. Individual dopant positions, which a uniform density ignores, could change $T$ further. Dopants behind the depletion layer matter too. For a typical resistivity near $7\times10^{-4}$~$\Omega$\,cm the mean free path is only a few nanometres, so electrons can be scattered back after passing the barrier. The values of $T$ given here describe the barrier with ballistic silicon behind it.

The barrier description is itself uncertain. Omitting the image force changes $T$ from 0.082 to 0.046 at 0.60~eV and from 0.730 to 0.655 at 0.10~eV. Doubling the metal band depth to 6~eV, with the image force restored, gives 0.066 and 0.602. Full depletion is a further approximation: near $W$ the band edge lies below the Fermi level, so electrons remain there and screen part of the dopant charge. Including them in Poisson's equation with a Thomas--Fermi density widens the barrier. With the image term still ended at $W$, it lowers $T$ to about 0.06 and 0.66 and moves half transmission from 0.28 to about 0.22~eV. These values depend on where the image term ends: ending it where the band edge crosses the Fermi level gives 0.056, 0.63 and 0.20~eV, while ending it deep in the silicon gives 0.068, 0.72 and 0.26~eV. Taken one at a time, these changes leave the signs of the two cases intact for the light-mass mode at normal incidence, but they show that the barrier for half transmission is a model value. The negative sign at 0.10~eV is fragile. Omitting the image force, doubling the band depth and adding screening together give $T=0.47$. Summing over the roughly eight modes per spin of the 5~nm by 5~nm area, with transverse energies spread evenly from 0 to $\zeta$, gives a mean transmission of 0.50 and about $-30$ $e^3$ with full depletion, but 0.42 and about $+67$ $e^3$ with Thomas--Fermi screening. A measured contact should be placed by its channel transmissions, not by its nominal barrier height.

Finally, the voltage was held constant. A series resistance $Z$ lets a current fluctuation $\delta I$ change the contact voltage by $-Z\delta I$, and the current responds by the fraction $GZ$, where $G=2e^2T/h$ for the two spins. For 50~$\Omega$ this fraction is 0.0003 at 0.60~eV and 0.003 at 0.10~eV. A classical estimate of the spreading resistance in the doped silicon around a 5~nm contact gives several hundred ohms, which would make these fractions more than ten times larger. The fraction measures the current response, not the relative error of the third cumulant: the changing voltage also alters the noise, and near half transmission even a small added term can move the zero.
